# Matched ferroelectric gates and subthreshold swing in thin fully depleted silicon

## Question

I am designing a long-channel transistor in a 7 nm fully depleted silicon film on 25 nm of buried oxide, with a gate oxide equivalent to 1 nm of SiO₂. I want to put a ferroelectric layer in the gate. Its negative capacitance should amplify the voltage at the channel, and the amplification is largest when its magnitude matches the capacitance of the transistor. Can a matched layer give me something like 30 mV per decade at room temperature without hysteresis? If not, what does the matching do?

## Answer

The difficulty lies in the phrase "the capacitance of the transistor". That capacitance differs by a factor of about twenty between subthreshold and inversion, and one ferroelectric layer has to serve both.

**The series stack**

Let $Q$ be the gate charge per area and $V_{\rm int}$ the voltage across the transistor without its ferroelectric. Both gates have midgap work functions and the back plane is grounded, so $Q=0$ at $V_G=0$. I take a uniform, static Landau ferroelectric of thickness $t$ and set its polarization equal to $Q$, neglecting the vacuum part of the displacement. Its voltage drop is

$$V_F=-t\,(aQ-bQ^3),\qquad a,b>0 .$$

The field vanishes at the remanent polarization $P_0$, so $P_0^2=a/b$. It has an extremum where $a=3bQ^2$, at $Q=P_0/\sqrt3$. Its magnitude there is the coercive field,

$$E_c=\frac{aP_0}{\sqrt3}\left(1-\frac13\right)=\frac{2aP_0}{3\sqrt3}.$$

At small charge the slope $dV_F/dQ$ is negative, and I write it as

$$\frac{dV_F}{dQ}=-t\,(a-3bQ^2)\equiv-\frac1{|C_F|}.$$

The same charge passes through both parts of the stack, so $V_G=V_{\rm int}+V_F(Q)$. With $C_G=dQ/dV_{\rm int}$, the chain rule gives

$$\frac{dV_G}{dV_{\rm int}}=1+\frac{dV_F}{dQ}\frac{dQ}{dV_{\rm int}}=1-\frac{C_G}{|C_F|}.\tag{1}$$

The amplification is large where $C_G$ is close to $|C_F|$. For the swing, the relevant $C_G$ is the subthreshold one.

**The swing of the thin film**

Measure the potential $\psi$ from its value at $V_G=0$, and the depth $x$ from the front interface. In subthreshold the undoped film holds negligible charge, so the displacement $Q$ is uniform down to the back plane. The front potential is then

$$\psi_s=Q\left(\frac{t_{\rm si}}{\varepsilon_{\rm si}}+\frac{t_{\rm box}}{\varepsilon_{\rm ox}}\right)=\frac{Q}{C_b},$$

which defines the body capacitance $C_b$. Inside the film,

$$\psi(x)=\psi_s-\frac{Qx}{\varepsilon_{\rm si}}=\psi_s\left(1-\frac{C_bx}{\varepsilon_{\rm si}}\right).$$

Adding the gate-oxide drop gives $V_{\rm int}=\psi_s(1+C_b/C_{\rm ox})$. The subthreshold gate capacitance is therefore

$$C_{\rm sub}=\frac{C_b}{1+C_b/C_{\rm ox}} .$$

The electrons occupy subbands of energy $E_i$ with populations $N_i\propto e^{-E_i/kT}$. A small change of potential shifts each level, to first order, by $dE_i=-q\langle d\psi\rangle_i$, averaged over its probability density. Summing over the subbands, with $N=\sum_iN_i$ and $\bar x$ the mean depth of all electrons,

$$d\ln N=\frac{q}{kT}\langle d\psi\rangle=\frac{q}{kT}\,\lambda\,d\psi_s,\qquad \lambda=1-\frac{C_b\bar x}{\varepsilon_{\rm si}} .$$

At constant mobility, the swing is the gate voltage per decade of $N$. Without the ferroelectric it is

$$S_{\rm MOS}=\ln10\,\frac{dV_{\rm int}}{d\ln N}=S_0\,\frac{1+C_b/C_{\rm ox}}{\lambda},\qquad S_0=\ln10\,\frac{kT}{q}.$$

Equation (1) then gives the swing with it:

$$S=S_{\rm MOS}\left(1-\frac{C_{\rm sub}}{|C_F|}\right).\tag{2}$$

**What freedom from hysteresis demands**

Let $\mathcal V(Q)$ be the static gate voltage belonging to charge $Q$. With damping $\rho>0$, the charge obeys $\rho\,dQ/dt=V_G-\mathcal V(Q)$. A small deviation then obeys $\rho\,d(\delta Q)/dt=-\mathcal V'(Q)\,\delta Q$ and decays if $\mathcal V'(Q)>0$. If $\mathcal V$ falls over some interval of charge, the state must jump across it, and sweeps that pass both ends jump at different voltages going up and down.

Since $\mathcal V'(Q)=1/C_G-t(a-3bQ^2)$, avoiding this requires

$$t\le\min_Q\frac{1}{C_G(Q)\,(a-3bQ^2)},\tag{3}$$

where the minimum runs over the charges used for which the bracket is positive. The equality is the matched layer. In terms of the small-charge value $|C_F|=1/(at)$, the condition reads

$$|C_F|\ge\max_Q\left[C_G(Q)\left(1-\frac{3Q^2}{P_0^2}\right)\right].$$

When $P_0$ is much larger than the gate charge at threshold, as for the film used below, the maximum lies in inversion, where $C_G$ is large. Inserted in (2), it makes the correction, as a fraction of $S_{\rm MOS}$, roughly the ratio of subthreshold to inversion capacitance. The coefficient $a$ has dropped out: it sets the thickness needed, not the swing reached.

**Your device in numbers**

I take $P_0=15$ µC/cm² and $E_c=1.2$ MV/cm, rough values for hafnium zirconium oxide. They give $a=3\sqrt3E_c/(2P_0)=2.08\times10^9$ m/F. For $C_G(Q)$, $N$ and $\bar x$ I solved the Schrödinger and Poisson equations self-consistently across the film. The calculation includes both valley ladders of (100) silicon, Fermi statistics and hard walls at the oxides, at 300 K, up to $Q=3$ µC/cm². Halving the 0.1 nm mesh changes the matched swing by less than 0.001 mV per decade. Inversion values can move in the last digit shown: on a fine mesh the matching charge below is 1.88 rather than 1.89 µC/cm², the capacitances there are lower by about 0.001 µF/cm², and the gate voltages shift by less than 1 mV.

The capacitances are $C_{\rm ox}=3.453$, $C_b=0.1263$ and $C_{\rm sub}=0.1219$ µF/cm². At $N=10^7$ cm⁻² the centroid is $\bar x=3.36$ nm, so $\lambda=0.959$. With $S_0=59.5$ mV per decade,

$$S_{\rm MOS}=59.5\times\frac{1.0366}{0.959}=64.3\ \text{mV per decade}.$$

Condition (3) is tightest at $Q=1.89$ µC/cm², where $C_G=2.469$ µF/cm². The Landau factor there is $1-3(1.89/15)^2=0.952$, so the matched layer has $|C_F|=2.35$ µF/cm² and is 20.5 nm thick. Its swing is

$$S=64.3\left(1-\frac{0.1219}{2.352}\right)=61.0\ \text{mV per decade}.$$

The swing read directly from the computed $N(V_G)$, over one decade centred on $10^7$ cm⁻², is also 61.0. The matched layer gains 3.3 mV per decade and does not reach even the Boltzmann value. To see why, use $C_{\rm sub}(1+C_b/C_{\rm ox})=C_b$ to write (2) as

$$\frac{S}{S_0}=\frac{1-C_b\,(1/|C_F|-1/C_{\rm ox})}{1-C_b\,\bar x/\varepsilon_{\rm si}} .$$

The swing falls below $S_0$ when $1/|C_F|-1/C_{\rm ox}>\bar x/\varepsilon_{\rm si}$. Here the left side is 0.14 cm²/µF and the right side 0.32 cm²/µF. In subthreshold the electrons sit near the middle of the film, and the matched layer does not make up for the potential lost on the way to them.

As $C_b\to0$, the expression gives $S\to S_0$ for any fixed $|C_F|$. With 145 nm of buried oxide and the other dimensions unchanged, $C_b$ is 0.0234 µF/cm², and matching moves the swing from 60.4 to 59.8 mV per decade. A better-isolated body has a better swing to begin with and less for the ferroelectric to improve.

**If you insist on 30 mV per decade**

Equation (2) then asks for

$$|C_F|=\frac{C_{\rm sub}}{1-30/64.3}=0.228\ \text{µF/cm}^2,$$

which means a layer 211 nm thick, ten times the matched thickness. The computed swing at $N=10^7$ cm⁻² is indeed 30 mV per decade. The trouble comes when the first mobile charge raises $C_G$ to this small $|C_F|$.

To find where, place a thin sheet of charge $-qN$ at depth $\bar x$. The displacement is $Q$ above it and $Q-qN$ below it, so

$$\psi_s=\frac{Q\bar x}{\varepsilon_{\rm si}}+(Q-qN)\left(\frac1{C_b}-\frac{\bar x}{\varepsilon_{\rm si}}\right)
=\frac{Q}{C_b}-qN\left(\frac1{C_b}-\frac{\bar x}{\varepsilon_{\rm si}}\right).$$

Multiplying by $C_b$ and rearranging gives $Q=C_b\psi_s+\lambda qN$. To leading order in $N$, with $\bar x$ fixed, $dN/d\psi_s=\lambda qN/kT$. The semiconductor capacitance is then

$$C_s=\frac{dQ}{d\psi_s}=C_b+\lambda^2\frac{q^2N}{kT}.$$

The curve folds when $C_G=|C_F|$. Because $1/C_G=1/C_{\rm ox}+1/C_s$, this happens at $1/C_s^*=1/|C_F|-1/C_{\rm ox}$, or $C_s^*=0.244$ µF/cm². Hence

$$N_{\rm fold}=\frac{kT}{q^2}\,\frac{C_s^*-C_b}{\lambda^2}=2.1\times10^{10}\ \text{cm}^{-2}.$$

The full calculation also gives $2.1\times10^{10}$ cm⁻², at $V_G=0.19$ V. If the device starts in its low-charge state and the gate stays between zero and that voltage, the model is steep and free of hysteresis, but its density is some 500 times smaller than an on-state density of $10^{13}$ cm⁻². The low-charge state is also only metastable. At $V_G=0$ the model has a strongly polarized state of lower energy, and after a jump the device stays polarized when the gate returns to zero.

Above the fold the model jumps. If $C_G$ is held constant beyond the computed range, the charge lands near 14 µC/cm², where the oxide field would be 41 MV/cm. SiO₂ breaks down at roughly 10 MV/cm, so this landing point is not a usable state. Lowering the gate voltage after the jump does not help: the polarized branch is stable only above about 8.3 µC/cm², where the oxide field is still 24 MV/cm. The model therefore has no acceptable on-state above the fold.

A modest excess over matching also costs something. With the same extrapolation and sweeps between 0 and 2 V, a layer 20% thicker than the matched one has a loop about 0.2 V wide, while one 2% thinner has none. The upward jump of the thicker layer lands near 7 µC/cm², an oxide field of about 20 MV/cm, so that loop is not usable either. Even a 2% excess lands near the rough breakdown field.

**What matching does give you**

Take a layer at 90% of the matched thickness, 18.4 nm, as a margin. Its swing is 61.3 mV per decade. The gate voltage needed to raise $N$ changes as follows:

- From $10^5$ to $10^{10}$ cm⁻², it falls from 323 to 307 mV.
- From $10^{10}$ to $10^{13}$ cm⁻², it falls from 873 to 262 mV.

The saving is 16 mV in the first range and 611 mV in the second. The ferroelectric voltage is nearly proportional to charge, and most of the charge arrives above threshold. At $N=10^{13}$ cm⁻² the ferroelectric field is 0.343 MV/cm, and across 18.4 nm it supplies 0.63 V. In this model the benefit is a smaller overdrive for a given inversion charge, which can be worth having even though the swing hardly moves.

At exact matching, $dV_G/dQ$ vanishes at $Q=1.89$ µC/cm². A very small local voltage per decade can therefore be found there, but that point is in strong inversion. Between $N=10^5$ and $10^{11}$ cm⁻² the lowest local swing of the matched device is 61.0 mV per decade.

**When the conclusion fails**

The argument needs a small subthreshold capacitance. Suppose there is a metal plane between the ferroelectric and the gate oxide, with a constant capacitance $C_p$ to the source. The ferroelectric now carries $Q+C_pV_{\rm int}$, so $C_G$ is replaced by $C_G+C_p$ in (1), and

$$S=S_{\rm MOS}\left(1-\frac{C_{\rm sub}+C_p}{|C_F|}\right).$$

The matching condition changes in the same way, with the ferroelectric's total charge in its Landau term. A fringe capacitance of 0.2 fF per µm of width, spread over a 20 nm gate, gives $C_p=1.0$ µF/cm². The matched thickness becomes 15.5 nm, for which $|C_F|=1/(at)=3.11$ µF/cm², and

$$S=64.3\left(1-\frac{1.122}{3.11}\right)=41\ \text{mV per decade}.$$

Here $S_{\rm MOS}$ is held at its long-channel value. A real 20 nm gate would also feel the drain, which this calculation omits. The load makes the total capacitance more nearly constant, so one layer can match it better in both regimes. The price is the extra charge that must be switched.

This figure also assumes that the polarization stays uniform, and the metal plane makes that harder. Condition (3) tests only uniform changes of charge. Let the charge densities in two equal halves of the ferroelectric deviate by $+\delta$ and $-\delta$. The total charge is unchanged, and so is the voltage of the plane. At small charge each deviation then obeys $\rho\,d\delta/dt=at\,\delta$ and grows, unless the energy cost of a domain wall prevents it. The 41 mV per decade therefore shows what the load does in the uniform model and is not a prediction for a real gate.

**How close this is to a real device**

The film and buried oxide have dimensions typical of fully depleted silicon-on-insulator technology. A 20 nm ferroelectric is thick for a scaled gate. Taking $a$ from a coercive field is also a strong assumption, because real films switch through domains; a different $a$ at the same $P_0$ would change the thickness and leave the matched swing as it is. A background permittivity of 25 added to the Landau term would lower the matched thickness to about 12 nm and the matched swing to 60.6 mV per decade.

The value of $P_0$ does change the swing, because a small $P_0$ ends the negative-capacitance range at a lower charge. The matched swing is 59.6 mV per decade at $P_0=2$ µC/cm², 58.4 at 1, 55.9 at 0.5 and 41 at 0.2. The on-state pays for it: at $P_0=1$ µC/cm² the model needs 3.6 V to reach $N=10^{13}$ cm⁻², against 1.3 V without the ferroelectric.

Domains can also invalidate the uniform negative capacitance itself, with or without a metal plane. The dielectric stack presents a larger capacitance to a charge pattern of short lateral wavelength. In a local model without wall energy, patterns in subthreshold grow below a wavelength of about 14 nm for the matched layer and about 170 nm for the 211 nm layer. I have not calculated the resulting domain state. Nor have I included charge trapping in the ferroelectric. Direct tunnelling through 1 nm of oxide, with a rough barrier of 3.1 eV and mass of $0.5\,m_e$, has an exponential factor near $10^{-5.5}$, so slow charging of the interface with the ferroelectric cannot be dismissed.

Other omissions are smaller. Traps at the front interface, with a density of $10^{11}$ cm⁻² eV⁻¹, would add about 0.3 mV per decade to the swing without the ferroelectric. Penetration of the electron wave into the oxide would raise the matched swing by roughly 0.1 mV per decade and lower the matched thickness by about 0.7 nm. At $N=10^{13}$ cm⁻² the oxide field is 4.8 MV/cm, about half the rough breakdown value. Temperature matters more: at 358 K, $S_0$ itself is 71 mV per decade. Of the departures I have put numbers to at 300 K, the capacitive load on an internal metal plane moves the swing furthest, from 61 to 41 mV per decade, provided the polarization stays uniform.

For your long-channel device without such a load, and with $P_0$ of several µC/cm² or more, choose the ferroelectric thickness from the inversion capacitance. If the uniform negative capacitance survives in the real film, expect a lower overdrive, not a steep swing. The 30 mV per decade design is usable only below its fold, where the electron density is too low for an on-state.
